# First-order g tensor of an axial silicon dangling bond: test program

```python
"""
g tensor of an axial silicon dangling bond, first order in spin-orbit coupling.

Result under test:
    g_par  = g_e
    g_perp = g_e + 2 zeta P F,   F = sum_n w_n / (E_d - E_n)
zeta : one-electron spin-orbit constant of the central atom (eV)
P    : weight of the dangling orbital d on the central p_z orbital
w_n  : weight of transverse level n on the central p_x (or p_y) orbital
E_n  : energy of level n; E_d = 0 is the energy of the dangling orbital
Hamiltonian: H0 + zeta l.s + mu_B B.(l + g_e s), independent electrons.
Further test: second-order parallel shift zeta^2 P (F^2 - g_e G),
    G = sum_n w_n / (E_d - E_n)^2.
"""
from itertools import combinations
import numpy as np
import sympy as sp
from scipy import constants as const
from pyscf import gto, scf

G_E = abs(const.physical_constants["electron g factor"][0])
MU_B = const.physical_constants["Bohr magneton in eV/T"][0]
HARTREE = const.physical_constants["Hartree energy in eV"][0]
MC2 = const.m_e * const.c**2 / const.e
H_EV = const.h / const.e
K_EV = const.k / const.e


def levi(a, b, c):
    return (a - b) * (b - c) * (c - a) / 2


# ---- Action of l on s and p functions, by differentiation ----
X = sp.symbols("x y z", real=True)
decay = sp.symbols("k", positive=True)
radial = sp.exp(-decay * sp.sqrt(X[0]**2 + X[1]**2 + X[2]**2))


def apply_l(axis, f):
    b, c = (axis + 1) % 3, (axis + 2) % 3
    return -sp.I * (X[b] * sp.diff(f, X[c]) - X[c] * sp.diff(f, X[b]))


for a in range(3):
    assert sp.simplify(apply_l(a, radial) / radial) == 0
    for b in range(3):
        expected = sum(sp.I * int(levi(a, b, c)) * X[c] for c in range(3))
        actual = apply_l(a, X[b] * radial) / radial
        assert sp.simplify(actual - expected) == 0

# ---- Seven-orbital model: s, px, py, pz, axial tail, qx, qy ----
L = np.zeros((3, 7, 7), complex)
for a in range(3):
    for b in range(3):
        for c in range(3):
            L[a, 1 + c, 1 + b] = 1j * levi(a, b, c)
S = 0.5 * np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]],
                    [[1, 0], [0, -1]]], complex)
SPIN_ORBIT = sum(np.kron(L[i], S[i]) for i in range(3))
ZEEMAN = [np.kron(L[i], np.eye(2)) + G_E * np.kron(np.eye(7), S[i])
          for i in range(3)]


def build_levels(local, p_share, wx, wy, ex, ey, axial):
    """Energies and orbitals: three filled, the dangling one, three empty.

    wx, wy: central p weight of the filled x and y levels.
    ex, ey, axial: (depth of filled level, height of empty level) in eV.
    """
    unit = np.eye(7)
    hybrid = np.sqrt(1 - p_share) * unit[0] + np.sqrt(p_share) * unit[3]
    back = np.sqrt(p_share) * unit[0] - np.sqrt(1 - p_share) * unit[3]
    dangling = np.sqrt(local) * hybrid + np.sqrt(1 - local) * unit[4]
    rest = np.sqrt(1 - local) * hybrid - np.sqrt(local) * unit[4]
    xb = np.sqrt(wx) * unit[1] + np.sqrt(1 - wx) * unit[5]
    xa = -np.sqrt(1 - wx) * unit[1] + np.sqrt(wx) * unit[5]
    yb = np.sqrt(wy) * unit[2] + np.sqrt(1 - wy) * unit[6]
    ya = -np.sqrt(1 - wy) * unit[2] + np.sqrt(wy) * unit[6]
    orbitals = np.column_stack([(back + rest) / np.sqrt(2), xb, yb, dangling,
                                xa, ya, (back - rest) / np.sqrt(2)])
    energies = np.array([-axial[0], -ex[0], -ey[0], 0.0,
                         ex[1], ey[1], axial[1]])
    assert np.allclose(orbitals.T @ orbitals, np.eye(7))
    return energies, orbitals


def hamiltonian(model, zeta):
    energies, orbitals = model
    h0 = orbitals @ np.diag(energies) @ orbitals.T
    return np.kron(h0, np.eye(2)) + zeta * SPIN_ORBIT


def g_from_pair(pair, operators):
    """Principal g values from the Zeeman operators within a doublet."""
    blocks = [pair.conj().T @ op @ pair for op in operators]
    gg = np.array([[2 * np.trace(m @ n).real for n in blocks]
                   for m in blocks])
    assert np.max(np.abs(gg - np.diag(np.diag(gg)))) < 1e-9
    return np.sqrt(np.diag(gg))


def g_exact(model, zeta):
    vectors = np.linalg.eigh(hamiltonian(model, zeta))[1]
    return g_from_pair(vectors[:, 6:8], ZEEMAN)


def level_sum(w_filled, depth, height, power=1):
    return w_filled / depth**power + (-1)**power * (1 - w_filled) / height**power


# ---- Linear coefficients for random rhombic surroundings ----
rng = np.random.default_rng(4)
step = 1e-4
for trial in range(8):
    local, share, wx, wy = rng.uniform(0.2, 0.9, 4)
    ex, ey, axial = rng.uniform(1.0, 6.0, (3, 2))
    model = build_levels(local, share, wx, wy, ex, ey, axial)
    slope = (g_exact(model, step) - g_exact(model, -step)) / (2 * step)
    weight = local * share
    predicted = [2 * weight * level_sum(wy, *ey),
                 2 * weight * level_sum(wx, *ex), 0.0]
    assert np.allclose(slope, predicted, rtol=0, atol=1e-6)

# ---- Example parameters (rough, round) ----
zeta = 0.018
local, p_share = 0.80, 0.85
w_b, depth, height = 0.50, 1.5, 3.0
axial = (4.0, 5.0)
P = local * p_share
F = level_sum(w_b, depth, height)
G2 = level_sum(w_b, depth, height, 2)
example = build_levels(local, p_share, w_b, w_b,
                       (depth, height), (depth, height), axial)
shift_filled = 2 * zeta * P * w_b / depth
shift_empty = -2 * zeta * P * (1 - w_b) / height
shift_perp = 2 * zeta * P * F
g_par, g_perp = G_E, G_E + shift_perp

# ---- Second-order parallel shift ----
small = 1e-3
even_part = (g_exact(example, small)[2] + g_exact(example, -small)[2]) / 2 - G_E
par_second_coeff = P * (F**2 - G_E * G2)
assert abs(even_part / small**2 / par_second_coeff - 1) < 1e-4
exact = g_exact(example, zeta)


# ---- Many-electron check of the sign for filled and empty levels ----
def many_electron(operator, determinants):
    index = {det: i for i, det in enumerate(determinants)}
    matrix = np.zeros((len(determinants),) * 2, complex)
    for column, det in enumerate(determinants):
        for position, q in enumerate(det):
            others = det[:position] + det[position + 1:]
            for p in range(operator.shape[0]):
                if p in others or abs(operator[p, q]) < 1e-15:
                    continue
                place = sum(r < p for r in others)
                new = others[:place] + (p,) + others[place:]
                sign = (-1)**(position + place)
                matrix[index[new], column] += sign * operator[p, q]
    return matrix


determinants = list(combinations(range(10), 5))
many_slopes = []
for weight_filled in (1.0, 0.0, w_b):
    model = build_levels(local, p_share, weight_filled, weight_filled,
                         (depth, height), (depth, height), axial)
    basis = np.kron(model[1][:, 1:6], np.eye(2))
    zeeman_many = [many_electron(basis.T @ z @ basis, determinants)
                   for z in ZEEMAN]
    found = []
    for value in (step, -step):
        h_many = many_electron(basis.T @ hamiltonian(model, value) @ basis,
                               determinants)
        pair = np.linalg.eigh(h_many)[1][:, :2]
        found.append(g_from_pair(pair, zeeman_many))
    slope = (found[0] - found[1]) / (2 * step)
    target = 2 * P * level_sum(weight_filled, depth, height)
    assert np.allclose(slope, [target, target, 0], rtol=0, atol=1e-6)
    many_slopes.append(slope[0])
assert many_slopes[0] > 0 > many_slopes[1]


# ---- Angular law against diagonalization in a finite field ----
def g_angle(theta, parallel, perpendicular):
    return np.hypot(parallel * np.cos(theta), perpendicular * np.sin(theta))


weak, field = zeta / 10, 0.34
for theta in np.radians([0, 25, 54.7, 90]):
    h_field = hamiltonian(example, weak) + MU_B * field * (
        np.sin(theta) * ZEEMAN[0] + np.cos(theta) * ZEEMAN[2])
    levels = np.linalg.eigvalsh(h_field)
    split_g = (levels[7] - levels[6]) / (MU_B * field)
    formula = g_angle(theta, G_E, G_E + 2 * weak * P * F)
    # Remaining difference is of second order in the weak coupling.
    assert abs(split_g - formula) < 5e-6

# ---- Neighbour tails: l_z couples d to an A2 state ----
azimuth = 2 * np.pi * np.arange(3) / 3
sin_t, cos_t = np.sqrt(8) / 3, -1 / 3
to_neighbour = np.column_stack([sin_t * np.cos(azimuth),
                                sin_t * np.sin(azimuth), np.full(3, cos_t)])
p_vectors = -to_neighbour * np.sqrt(0.75 * (1 - local) / 3)
tangential = np.cross([0, 0, 1], p_vectors)
rotation = np.array([[-0.5, -np.sqrt(0.75), 0], [np.sqrt(0.75), -0.5, 0],
                     [0, 0, 1]])
assert np.allclose(tangential @ rotation.T, tangential[[1, 2, 0]])
mirror = np.diag([1, -1, 1])
assert np.allclose(tangential @ mirror, -tangential[[0, 2, 1]])
neighbour_z = np.sum(tangential**2)
neighbour_x = np.sum(np.cross([1, 0, 0], p_vectors)**2)

# ---- Relativistic mass correction from the free-atom 3p orbital ----
atom = gto.M(atom="Si 0 0 0", basis="cc-pvtz", spin=2, verbose=0)
mean_field = scf.ROHF(atom)
mean_field.max_cycle = 200
mean_field.kernel()
assert mean_field.converged
open_shell = mean_field.mo_coeff[:, mean_field.mo_occ == 1]
kinetic = np.trace(open_shell.T @ atom.intor("int1e_kin") @ open_shell) / 2
kinetic_ev = kinetic * HARTREE
mass_shift = -G_E * kinetic_ev / MC2

# ---- Resonance fields and sensitivity ----
frequency = 9.5e9
theta_001 = np.arccos(1 / np.sqrt(3))
g_001 = g_angle(theta_001, g_par, g_perp)


def field_mt(g):
    return 1e3 * H_EV * frequency / (g * MU_B)


F_raised = level_sum(w_b, depth + 0.1, height - 0.1)
F_lowered = level_sum(w_b, depth - 0.1, height + 0.1)
boltzmann = np.exp(-depth / (K_EV * 300))

print("INPUTS (rough, round model values)")
print(f"spin-orbit constant zeta              {1e3*zeta:.1f} meV")
print(f"weight of d on central atom           {local:.2f}")
print(f"p share of the central part           {p_share:.2f}")
print(f"central p weight, filled level        {w_b:.2f}")
print(f"central p weight, empty level         {1-w_b:.2f}")
print(f"filled transverse level below d       {depth:.2f} eV")
print(f"empty transverse level above d        {height:.2f} eV")
print(f"axial levels below / above d          {axial[0]:.1f} / {axial[1]:.1f} eV")
print(f"microwave frequency                   {frequency/1e9:.2f} GHz")
print("FIRST-ORDER RESULT")
print(f"free-electron g_e                     {G_E:.6f}")
print(f"central p_z weight P                  {P:.3f}")
print(f"level sum F                           {F:.5f} 1/eV")
print(f"level sum G                           {G2:.5f} 1/eV^2")
print(f"shift of g_perp from filled level     {shift_filled:+.6f}")
print(f"shift of g_perp from empty level      {shift_empty:+.6f}")
print(f"total shift of g_perp                 {shift_perp:+.6f}")
print(f"g_par                                 {g_par:.6f}")
print(f"g_perp                                {g_perp:.6f}")
print(f"angle between [111] and [001]         {np.degrees(theta_001):.2f} deg")
print(f"g at that angle                       {g_001:.6f}")
print(f"resonance field, parallel             {field_mt(g_par):.3f} mT")
print(f"resonance field, perpendicular        {field_mt(g_perp):.3f} mT")
print(f"resonance field, [001]                {field_mt(g_001):.3f} mT")
print(f"parallel minus perpendicular field    {field_mt(g_par)-field_mt(g_perp):.3f} mT")
print("DIAGONALIZATION, ALL ORDERS IN ZETA")
print(f"g_par                                 {exact[2]:.6f}")
print(f"g_perp                                {exact[0]:.6f}")
print(f"shift of g_par                        {exact[2]-G_E:+.2e}")
print(f"second-order formula for g_par shift  {zeta**2*par_second_coeff:+.2e}")
print(f"g_perp beyond first order             {exact[0]-g_perp:+.2e}")
print("MANY-ELECTRON SLOPES d(g_perp)/d(zeta)")
print(f"all central p weight in filled level  {many_slopes[0]:+.5f} 1/eV")
print(f"all central p weight in empty level   {many_slopes[1]:+.5f} 1/eV")
print(f"example weights                       {many_slopes[2]:+.5f} 1/eV")
print("SIZES OF NEGLECTED EFFECTS")
print(f"neighbour weight reached by l_z       {neighbour_z:.4f}")
print(f"neighbour estimate, g_par             {2*zeta*neighbour_z*F:+.1e}")
print(f"neighbour estimate, g_perp            {2*zeta*neighbour_x*F:+.1e}")
print(f"Si 3p kinetic energy (ROHF/cc-pVTZ)   {kinetic_ev:.1f} eV")
print(f"relativistic mass shift, isotropic    {mass_shift:+.1e}")
print(f"g_perp change, d raised by 0.1 eV     {2*zeta*P*(F_raised-F):+.1e}")
print(f"g_perp change, d lowered by 0.1 eV    {2*zeta*P*(F_lowered-F):+.1e}")
print(f"thermal energy at 300 K               {1e3*K_EV*300:.1f} meV")
print(f"Boltzmann factor of filled-level gap  {boltzmann:.1e}")
print("ALL CHECKS PASSED")
```

It prints:

```
INPUTS (rough, round model values)
spin-orbit constant zeta              18.0 meV
weight of d on central atom           0.80
p share of the central part           0.85
central p weight, filled level        0.50
central p weight, empty level         0.50
filled transverse level below d       1.50 eV
empty transverse level above d        3.00 eV
axial levels below / above d          4.0 / 5.0 eV
microwave frequency                   9.50 GHz
FIRST-ORDER RESULT
free-electron g_e                     2.002319
central p_z weight P                  0.680
level sum F                           0.16667 1/eV
level sum G                           0.27778 1/eV^2
shift of g_perp from filled level     +0.008160
shift of g_perp from empty level      -0.004080
total shift of g_perp                 +0.004080
g_par                                 2.002319
g_perp                                2.006399
angle between [111] and [001]         54.74 deg
g at that angle                       2.005040
resonance field, parallel             338.984 mT
resonance field, perpendicular        338.294 mT
resonance field, [001]                338.524 mT
parallel minus perpendicular field    0.689 mT
DIAGONALIZATION, ALL ORDERS IN ZETA
g_par                                 2.002203
g_perp                                2.006332
shift of g_par                        -1.16e-04
second-order formula for g_par shift  -1.16e-04
g_perp beyond first order             -6.75e-05
MANY-ELECTRON SLOPES d(g_perp)/d(zeta)
all central p weight in filled level  +0.90667 1/eV
all central p weight in empty level   -0.45333 1/eV
example weights                       +0.22667 1/eV
SIZES OF NEGLECTED EFFECTS
neighbour weight reached by l_z       0.1333
neighbour estimate, g_par             +8.0e-04
neighbour estimate, g_perp            +5.0e-04
Si 3p kinetic energy (ROHF/cc-pVTZ)   25.6 eV
relativistic mass shift, isotropic    -1.0e-04
g_perp change, d raised by 0.1 eV     -6.5e-04
g_perp change, d lowered by 0.1 eV    +7.1e-04
thermal energy at 300 K               25.9 meV
Boltzmann factor of filled-level gap  6.3e-26
ALL CHECKS PASSED
```
